## Definitions and conventions

Atomic units are used in the algebra, $\hbar=m=1$, so that $E=k^2/2$. Non-interacting electrons with two spin directions fill all states up to $E_F=k_F^2/2$ at zero temperature. A bounded potential $V$ that vanishes for $r>R$ is inserted at fixed $E_F$, and its bound states are filled. The displaced density $\Delta n$ is the density with $V$ minus the density without it.

A plane wave of wave vector $\mathbf k$ scatters into $e^{i\mathbf k\cdot\mathbf r}+f\,e^{ikr}/r$ at large $r$. For a spherical potential with phase shifts $\delta_l(k)$,

$$f(\theta,k)=\frac1k\sum_l(2l+1)\,s_l\,P_l(\cos\theta),\qquad s_l=e^{i\delta_l}\sin\delta_l .$$

Since $P_l(-1)=(-1)^l$, the backscattering amplitude enters through

$$g(k)\equiv k f(\pi,k)=\sum_l(2l+1)(-1)^l s_l(k).$$

The result to be derived is

$$\Delta n(r)=-\frac{\mathrm{Re}\left[g(k_F)e^{2ik_Fr}\right]}{2\pi^2r^3}+O(r^{-4})=\frac{A\cos(2k_Fr+\varphi)}{r^3}+O(r^{-4}),$$

$$A=\frac{k_F|f(\pi,k_F)|}{2\pi^2},\qquad \varphi=\arg f(\pi,k_F)+\pi .$$

The $\pi$ in $\varphi$ absorbs the minus sign. The number $A$ has no unit. If $f(\pi,k_F)=0$, the $r^{-3}$ term is absent.

## First derivation: partial waves

**The density outside the potential.** Let $h_l=j_l+iy_l$. For $r>R$ the radial function is $R_l=\cos\delta_l\,j_l(kr)-\sin\delta_l\,y_l(kr)$, and

$$\psi_{\mathbf k}=\sum_l(2l+1)i^le^{i\delta_l}R_l(r)P_l(\hat{\mathbf k}\cdot\hat{\mathbf r}).$$

Orthogonality of the $P_l$ gives $\int d\Omega_k|\psi_{\mathbf k}|^2=4\pi\sum_l(2l+1)R_l^2$. With two spins and $d^3k/(2\pi)^3$ states per volume, the prefactor is $2\cdot4\pi/(8\pi^3)=1/\pi^2$:

$$\Delta n_{\rm cont}=\frac1{\pi^2}\int_0^{k_F}k^2dk\sum_l(2l+1)\left[R_l^2-j_l^2\right].$$

Because $R_l=\mathrm{Re}(e^{i\delta_l}h_l)$ and $(\mathrm{Re}\,z)^2=\tfrac12|z|^2+\tfrac12\mathrm{Re}\,z^2$, the terms $|h_l|^2$ cancel:

$$R_l^2-j_l^2=\tfrac12\mathrm{Re}\left[(e^{2i\delta_l}-1)h_l^2\right]=\mathrm{Re}\left[i s_lh_l^2\right].$$

Hence

$$\Delta n_{\rm cont}=\mathrm{Re}\int_0^{k_F}F\,dk,\qquad F(k)=\frac{ik^2}{\pi^2}\sum_l(2l+1)s_l(k)h_l(kr)^2 .$$

**Continuation in $k$.** Write $a=rj_l(kr)$ and $\chi=rh_l(kr)$. Let $\phi$ be the regular solution inside the potential, and $\lambda=\phi'/\phi$ at $R$, where a prime means $d/dr$. Since $e^{i\delta_l}\cos\delta_l=1+is_l$, one has $e^{i\delta_l}rR_l=a+is_l\chi$. Matching its logarithmic derivative to $\lambda$ gives

$$s_l=i\,\frac{a'-\lambda a}{W},\qquad W=\chi'-\lambda\chi\qquad(r=R).$$

A zero of $W$ with $\mathrm{Im}\,k>0$ means that $\phi$ joins to a decaying $\chi$. That is a bound state with real energy, so the poles of $s_l$ in the upper half plane lie on the imaginary axis.

For $r>R$, the integration path can be replaced by one up the imaginary axis and one down the line $k=k_F+i\kappa$. The segment joining them at large $\mathrm{Im}\,k$ gives nothing: there $s_l$ grows like $e^{2R\,\mathrm{Im}k}$, while $h_l^2$ falls like $e^{-2r\,\mathrm{Im}k}$. At $k=0$ the integrand is finite, since ordinarily $s_l\sim k^{2l+1}$ and $h_l^2\sim k^{-2l-2}$. A bound state with $l\ge1$ lying at zero energy is excluded here.

**The imaginary axis.** At $k=i\kappa$, $\lambda$ is real, $j_l$ is $i^l$ times a real number and $h_l$ is $i^{-l}$ times a real number. Therefore $s_l$ is imaginary, $h_l^2$ is real and $F$ is real. With $dk=i\,d\kappa$ the contribution is imaginary and drops out of $\Delta n$, apart from the poles.

**The poles.** The radial equation is $u''=[l(l+1)/r^2+2V-k^2]u$. Differentiate it with respect to $k$ (denoted by a dot), multiply by $u$, and subtract $\dot u$ times the original equation. This gives $u''\dot u-u\dot u''=2ku^2$, or

$$\int_b^cu^2dr=\frac1{2k}\Big[u'\dot u-u\dot u'\Big]_b^c .$$

At a bound state scale $\phi$ so that $\phi(R)=\chi(R)$, and let $I$ be the integral of the square of the joined function. The inner part is $-\chi^2\dot\lambda/2k$, the outer part $\chi(\dot\chi'-\lambda\dot\chi)/2k$, both at $R$. Their sum is

$$I=\frac{\chi(R)}{2k}\,\dot W .$$

Where $W=0$, $\lambda=\chi'/\chi$. The Wronskian $j_ly_l'-j_l'y_l=1/x^2$, with primes here denoting $d/dx$ and $x=kr$, gives $a'\chi-a\chi'=-i/k$. So the numerator $a'-\lambda a$ equals $-i/[k\chi(R)]$, and

$$\mathrm{Res}\,s_l=\frac{i\,[-i/k\chi(R)]}{\dot W}=\frac1{2k^2I}.$$

The path passes the pole on its right going upward, a counterclockwise half turn that contributes

$$i\pi\,\mathrm{Res}\,F=-\frac{(2l+1)h_l(kr)^2}{2\pi I}.$$

The bound level holds $2(2l+1)$ electrons, with density $2(2l+1)(rh_l)^2/(4\pi r^2I)$. This is the same quantity with the opposite sign. Thus the bound density outside $R$ is cancelled by the continuum, and the total displaced density is the line integral

$$\Delta n=\frac1{\pi^2}\mathrm{Re}\int_0^\infty d\kappa\,k^2\sum_l(2l+1)s_l(k)h_l(kr)^2,\qquad k=k_F+i\kappa,\quad r>R.$$

**Large distance.** Now $h_l(x)\to(-i)^{l+1}e^{ix}/x$, so $h_l^2\to-(-1)^le^{2ix}/x^2$. The signs $(-1)^l$ select the backward direction:

$$\Delta n\simeq-\frac1{\pi^2r^2}\mathrm{Re}\left[e^{2ik_Fr}\int_0^\infty d\kappa\,g(k_F+i\kappa)e^{-2\kappa r}\right].$$

The exponential restricts $\kappa$ to about $1/(2r)$. Replacing $g$ by $g(k_F)$ leaves the integral $1/(2r)$, which gives the stated result. Two powers of $1/r$ come from the outgoing and returning spherical waves, and the third from the sharp end of the occupied states.

**The next order.** Substituting $e^{ix}(1+c/x)$ into the free radial equation and comparing terms in $x^{-2}$ gives $-2ic=l(l+1)$, so $c=il(l+1)/2$; squaring $h_l$ doubles this correction. Also $g(k_F+i\kappa)\simeq g+i\kappa\dot g$, and $\int_0^\infty\kappa e^{-2\kappa r}d\kappa=1/(4r^2)$. Together these replace $g$ by $g+D/r$, with

$$D=\frac i2\dot g+\frac i{k_F}\sum_ll(l+1)(2l+1)(-1)^ls_l\qquad(k=k_F).$$

The leading law therefore requires $r\gg|D/g|$. A resonance narrow in $k$ near $k_F$ makes $\dot g$ large and pushes the asymptotic region outward.

## Second derivation: the Green function

Here $V$ need not be spherical. Define $G=(E-H)^{-1}$ and $G_0=(E-H_0)^{-1}$. Each eigenstate contributes $|\psi_i(\mathbf r)|^2/(E-E_i+i0)$ to $G(\mathbf r,\mathbf r;E+i0)$, and the imaginary part of the fraction is $-\pi\delta(E-E_i)$. Hence

$$\Delta n(\mathbf r)=-\frac2\pi\,\mathrm{Im}\int_{-\infty}^{E_F}dE\,\Delta G(\mathbf r,\mathbf r;E+i0),\qquad\Delta G=G-G_0 .$$

Bound states are included from the start.

**The $T$ matrix.** From $G=G_0+G_0VG$ and $G=G_0+GVG_0$ it follows that

$$\Delta G=G_0TG_0,\qquad T=V+VGV .$$

The kernel of $T$ vanishes unless both its points lie within $R$. The equation $(\nabla^2+k^2)G_0=2\delta(\mathbf r-\mathbf r')$ has the outgoing solution

$$G_0(\mathbf r,\mathbf r')=-\frac{e^{ik|\mathbf r-\mathbf r'|}}{2\pi|\mathbf r-\mathbf r'|}\to-\frac{e^{ikr}}{2\pi r}e^{-ik\mathbf n\cdot\mathbf r'},\qquad\mathbf n=\mathbf r/r .$$

The scattered wave is $GVe^{i\mathbf k\cdot\mathbf r}=G_0Te^{i\mathbf k\cdot\mathbf r}$. Reading off the coefficient of $e^{ikr}/r$ gives

$$f(\mathbf k'\leftarrow\mathbf k)=-\frac1{2\pi}\int\!\!\int e^{-i\mathbf k'\cdot\mathbf r'}T(\mathbf r',\mathbf r'')e^{i\mathbf k\cdot\mathbf r''}d^3r'd^3r'' .$$

In $\Delta G(\mathbf r,\mathbf r)$ both factors $G_0$ supply $e^{-ik\mathbf n\cdot\mathbf r'}$ and $e^{-ik\mathbf n\cdot\mathbf r''}$. The second is an incident wave with $\mathbf k=-k\mathbf n$, the first an outgoing wave with $\mathbf k'=k\mathbf n$. So

$$\Delta G(\mathbf r,\mathbf r;E)\simeq\frac{e^{2ikr}}{4\pi^2r^2}(-2\pi f)=-\frac{e^{2ikr}}{2\pi r^2}f(k\mathbf n\leftarrow-k\mathbf n).$$

This is a wave that leaves the observation point, is turned back by the potential and returns.

**The energy integral.** $G$ is analytic for $\mathrm{Im}\,E>0$. Move the path to the vertical line that comes down from $E_F+i\infty$ to $E_F$. On the joining arc $\arg E$ runs from $\pi$ down to a value that tends to $\pi/2$ as the arc grows, so $\arg k$ stays above $\pi/6$ and $\mathrm{Im}\,k\ge|k|/2$ on a large enough arc. Each $G_0$ is then exponentially small for $r>R$, while $T$ stays bounded because the norm of $G$ is at most the inverse distance from $E$ to the spectrum. With $E=E_F+i\eta$, the integral equals $-i\int_0^\infty\Delta G\,d\eta$, and

$$\Delta n=\frac2\pi\mathrm{Re}\int_0^\infty d\eta\,\Delta G(\mathbf r,\mathbf r;E_F+i\eta).$$

Near the real axis $k\simeq k_F+i\eta/k_F$, so $e^{2ikr}\simeq e^{2ik_Fr}e^{-2\eta r/k_F}$, whose integral over $\eta$ supplies $k_F/(2r)$. Collecting factors,

$$\Delta n\simeq\frac2\pi\cdot\left(-\frac1{2\pi r^2}\right)\frac{k_F}{2r}\,\mathrm{Re}\left[fe^{2ik_Fr}\right]=-\frac{k_F}{2\pi^2r^3}\mathrm{Re}\left[f(k_F\mathbf n\leftarrow-k_F\mathbf n)e^{2ik_Fr}\right].$$

For a spherical potential this $f$ is $f(\pi,k_F)$, and the first result is recovered.

For a weak potential $T\simeq V$. In the spherical case this gives $f(\pi,k_F)\simeq-\tilde V(2k_F)/(2\pi)$, with $\tilde V(q)=\int V e^{-i\mathbf q\cdot\mathbf r}d^3r$, and

$$\Delta n\simeq\frac{k_F\tilde V(2k_F)}{4\pi^3}\,\frac{\cos2k_Fr}{r^3}.$$

To first order in $V$ the phase is thus $0$ or $\pi$; other values need scattering beyond that order.

## What each derivation assumes

Both take independent electrons, a fixed potential of finite range and a sharp Fermi edge. A self-consistent potential carries an oscillating tail of its own, so neither proof covers it as it stands. If the occupation fell smoothly to zero, there would be no end point at $k_F$ to produce this $r^{-3}$ term.

The first derivation needs spherical symmetry. In return it gives a formula valid at every $r>R$, the correction $D$, and the explicit cancellation of the bound density. It must treat the bound poles separately and exclude a threshold state with $l\ge1$.

The second needs no symmetry and yields an amplitude that may depend on direction. Its energy path runs above all bound levels, so a filled state at threshold needs no separate treatment. It does require that no normalizable state lies at $E_F$. For the spherical potential this is automatic, since $rR_l$ oscillates without decaying at real $k>0$ and cannot be normalized.

## The charge inside a sphere

Take the spherical case again and normalize $u_l=krR_l\to\sin\theta$, with $\theta=kr-l\pi/2+\delta_l$. The integral identity above gives

$$\int_0^ru_l^2dr'=\tfrac12(r+\dot\delta_l)-\frac{\sin2\theta}{4k}.$$

Subtract the free value, multiply by $4(2l+1)/\pi$, the factor that follows from $4\pi r^2\Delta n_{\rm cont}$, and integrate over $k$. As $r\to\infty$ the oscillating part averages to zero, provided $\delta_0(0)$ is a multiple of $\pi$. A zero-energy s resonance, with $\delta_0(0)$ an odd multiple of $\pi/2$, is excluded here: near $k=0$ its oscillating part is $\sin(2kr)/(2k)$, whose integral $\pi/4$, multiplied by $4/\pi$, would add one electron. The region $kr\lesssim l$, where the sine form fails, shrinks as $1/r$ and its contribution vanishes. With $N_b$ bound orbitals the total displaced charge is

$$Z=2N_b+\frac2\pi\sum_l(2l+1)\left[\delta_l(k_F)-\delta_l(0)\right].$$

This is the Friedel sum. Integrating the density tail outside $r$, where to leading order $\int_r^\infty\cos(2k_Fr'+\alpha)\,dr'/r'\simeq-\sin(2k_Fr+\alpha)/(2k_Fr)$, gives the charge inside:

$$N(r)=Z-\frac{|f(\pi,k_F)|}{\pi r}\sin\left(2k_Fr+\arg f(\pi,k_F)\right)+O(r^{-2}).$$

## A square well

Take a well of depth 6.0 eV and radius 1.5 Å, with $E_F=7.0$ eV. These are model parameters. With $\hbar^2/2m=3.810$ eV Å$^2$, $k_F=\sqrt{7.0/3.810}=1.355$ Å$^{-1}$. There is one bound orbital, an s state at $-0.373$ eV.

The terms of $g(k_F)$ for $l=0,1,2$ are $0.498+0.545i$, $-1.358-0.864i$ and $0.323+0.021i$. With the small higher terms, $g=-0.564-0.298i$. The alternating signs make this much smaller than the forward sum $2.208+1.430i$. Then

$$A=\frac{\sqrt{0.564^2+0.298^2}}{2\pi^2}=0.0323,\qquad\varphi=-2.656+\pi=0.486 .$$

The backscattering length is $|f(\pi)|=0.471$ Å, or 0.889 bohr, and the oscillation has wavelength $\pi/k_F=2.32$ Å. A fit to the density computed from the wave functions, made without using $f(\pi)$, returns the same $A$ and $\varphi$ to the digits given.

Densities in $10^{-6}$ Å$^{-3}$ are:

| $r$ (Å) | continuum | bound | total | leading law |
|---|---|---|---|---|
| 5 | −380.2 | 284.3 | −95.8 | 25.0 |
| 10 | −28.01 | 3.11 | −24.90 | −25.14 |
| 20 | −0.543 | 0.0015 | −0.542 | −1.092 |
| 40 | −0.269 | 0.000 | −0.269 | −0.259 |

At 5 Å the leading law has the wrong sign. The correction length $|D/g|=3.3$ Å explains why this is too close: the correction amplitude is $3.3/5=66\%$ of the leading envelope. At 20 Å the law is off by a factor of two, but the cosine is small there. Relative to the envelope $A/r^3=4.0\times10^{-6}$ Å$^{-3}$ the error is 14%, within the 17% given by $|D/g|/r$. The close agreement at 10 Å is a matter of phase, since the correction amplitude there is still 33% of the envelope.

For the charge, $\delta_0$ changes from $\pi$ at $k=0$ to 0.830 at $k_F$, while the other $\delta_l$ start from zero. The $-2$ from the initial $\pi$ cancels the two bound electrons, so

$$Z=\frac2\pi\left(0.830+3\times0.566+5\times0.065+\dots\right)=1.835 .$$

At 50 Å the enclosed charge is 1.8326 electrons, and the Friedel sum with its ripple also gives 1.8326. Over one period beyond 50 Å the largest difference is 0.00017 electrons, about 6% of the ripple amplitude of 0.0030. The numerical check also confirms the line integral and the pole cancellation for this well.

## Computed values

The Python program itself is not reproduced here. It printed:

```
well depth = 6.0 eV
well radius R = 1.5 angstrom
Fermi energy = 7.0 eV
hbar^2/2m = 3.80998 eV angstrom^2
kF = 1.35546 1/angstrom
bound level energy = -0.3733 eV
bound decay constant = 0.31300 1/angstrom
l=0: delta = 0.83048 rad, term in kF f(pi) = +0.49797 +0.54502 i
l=1: delta = 0.56630 rad, term in kF f(pi) = -1.35827 -0.86353 i
l=2: delta = 0.06472 rad, term in kF f(pi) = +0.32268 +0.02091 i
l=3: delta = 0.00399 rad, term in kF f(pi) = -0.02791 -0.00011 i
l=4: delta = 0.00017 rad, term in kF f(pi) = +0.00151 +0.00000 i
kF f(pi) = -0.56409 -0.29771 i (no unit)
kF f(0), forward = +2.20839 +1.42957 i
|f(pi)| = 0.47056 angstrom = 0.88923 bohr
arg f(pi) = -2.65597 rad
amplitude A = 0.032313 (no unit)
phase phi = arg f(pi) + pi = 0.48562 rad
oscillation wavelength pi/kF = 2.3177 angstrom
fit: amplitude = 0.032313, phase = 0.48562 rad
second Fermi energy = 3.0 eV
  formula: A = 0.040583, phi = -1.05590 rad
  fit:     A = 0.040583, phi = -1.05590 rad
densities in 1e-6 angstrom^-3:
r (angstrom)  continuum  bound  total  leading law
  5.0    -380.1791     284.3443     -95.8348      25.0147
 10.0     -28.0055       3.1076     -24.8979     -25.1365
 20.0      -0.5432       0.0015      -0.5417      -1.0919
 40.0      -0.2685       0.0000      -0.2685      -0.2586
pole part at 5 angstrom = -284.3443 1e-6 angstrom^-3
correction length |D/G| = 3.3058 angstrom
remainder ratio 30/60 angstrom, one term = 1.951
remainder ratio 30/60 angstrom, two terms = 3.948
contour check, largest error / envelope = 2.5e-13
Friedel sum Z = 1.83501 electrons
charge within 50 angstrom = 1.83262 electrons
Z plus ripple at 50 angstrom = 1.83258 electrons
ripple amplitude at 50 angstrom = 0.00300 electrons
largest charge error over one period = 0.000168 electrons
all assertions hold
```
